# Muonium hyperfine interval: Fermi frequency, both anomalies and the Breit factor: a program that tests the result

```python
"""Muonium ground-state hyperfine interval (F=1 minus F=0).

Result under test:
  interval = nu_F * (1 + a_mu) * (1 + a_e) * (1 + 3 alpha^2 / 2)
  nu_F = (8/3) alpha^4 (m_e c^2 / h) x / (1 + x)^3,  x = m_e / m_mu
alpha: fine-structure constant; a_e, a_mu: magnetic-moment anomalies.
The relativistic factor for a fixed point dipole is 1/(g(2g-1)),
with g = sqrt(1-alpha^2). Dirac tests use hbar = c = m_e = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

alpha = const.fine_structure
m_e = const.m_e
m_mu = const.value("muon mass")
a_e = const.value("electron mag. mom. anomaly")
a_mu = const.value("muon mag. mom. anomaly")
x = m_e / m_mu
target_MHz = 4463.3  # comparison value supplied with the problem

pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], dtype=complex)
zero2 = np.zeros((2, 2))
dirac_alpha = np.array([np.block([[zero2, s], [s, zero2]]) for s in pauli])
dirac_beta = np.diag([1, 1, -1, -1])

# Product quadrature on the unit sphere.
nodes, node_weights = np.polynomial.legendre.leggauss(8)
directions, weights = [], []
for z, w in zip(nodes, node_weights):
    for phi in 2 * np.pi * np.arange(16) / 16:
        s = np.sqrt(1 - z * z)
        directions.append([s * np.cos(phi), s * np.sin(phi), z])
        weights.append(w * 2 * np.pi / 16)
directions, weights = np.array(directions), np.array(weights)

# Field integral over a ball, obtained from the vector potential on its surface.
moment = np.array([0.3, -0.8, 1.1])
surface = np.cross(directions, np.cross(moment, directions))
ball_integral = weights @ surface / (4 * np.pi)
assert np.allclose(ball_integral, 2 * moment / 3, atol=1e-12)
outer_field = 3 * directions * (directions @ moment)[:, None] - moment
assert np.allclose(weights @ outer_field, 0, atol=1e-12)


# Two-particle Schrodinger equation in six Cartesian coordinates, atomic units.
def local_energy(position, mass_1, mass_2):
    reduced = mass_1 * mass_2 / (mass_1 + mass_2)

    def wave(q):
        return np.exp(-reduced * np.linalg.norm(q[:3] - q[3:]))

    step, kinetic = 1e-3, 0.0
    for k in range(6):
        shift = np.zeros(6)
        shift[k] = step
        second = (wave(position + shift) - 2 * wave(position)
                  + wave(position - shift)) / step**2
        kinetic -= second / (2 * (mass_1 if k < 3 else mass_2))
    distance = np.linalg.norm(position[:3] - position[3:])
    return kinetic / wave(position) - 1 / distance


for point in ([0.2, 0.7, -0.3, -0.6, 0.1, 0.8],
              [1.1, -0.5, 0.4, 0.1, 0.9, -0.2]):
    for heavy in (3.0, 1 / x):
        energy = local_energy(np.array(point), 1.0, heavy)
        assert abs(energy + 0.5 * heavy / (1 + heavy)) < 1e-5

# Contact spin Hamiltonian in SI units with a numerically normalized 1s state.
reduced_mass = m_e * m_mu / (m_e + m_mu)
radius = (4 * np.pi * const.epsilon_0 * const.hbar**2
          / (const.e**2 * reduced_mass))
norm_integral = quad(lambda t: 4 * np.pi * t**2 * np.exp(-2 * t), 0, 40)[0]
density = 1 / (norm_integral * radius**3)
density_formula = (reduced_mass * const.c * alpha / const.hbar)**3 / np.pi
assert abs(density / density_formula - 1) < 1e-7
electron_moment = (1 + a_e) * const.value("Bohr magneton")
muon_moment = abs(const.value("muon mag. mom."))
spin_product = sum(np.kron(s, s) for s in pauli)
contact_Hz = (2 * const.mu_0 / 3 * electron_moment * muon_moment
              * density / const.h)
levels = np.linalg.eigvalsh(contact_Hz * spin_product)
contact_interval_MHz = (levels[-1] - levels[0]) / 1e6

heavy_MHz = 8 / 3 * alpha**4 * m_e * const.c**2 / const.h * x / 1e6
mass_factor = (1 + x)**-3
fermi_MHz = heavy_MHz * mass_factor
with_muon = fermi_MHz * (1 + a_mu)
with_both = with_muon * (1 + a_e)
assert abs(contact_interval_MHz / with_both - 1) < 1e-6
assert np.allclose(levels[1:], levels[-1], rtol=1e-10)


# Four-component 1s state, unnormalized, for Coulomb coupling a.
def spinor(position, a, spin):
    r = np.linalg.norm(position)
    g = np.sqrt(1 - a * a)
    chi = np.eye(2)[spin]
    sigma_r = np.einsum("k,kij->ij", position / r, pauli)
    lower = 1j * np.sqrt((1 - g) / (1 + g)) * sigma_r @ chi
    return r**(g - 1) * np.exp(-a * r) * np.concatenate([chi, lower])


test_point = np.array([0.7, -0.4, 1.1])
for coupling in (0.2, 0.5):
    for spin in (0, 1):
        value = spinor(test_point, coupling, spin)
        potential = -coupling / np.linalg.norm(test_point)
        applied = dirac_beta @ value + potential * value
        for k in range(3):
            shift = 1e-4 * np.eye(3)[k]
            slope = (spinor(test_point + shift, coupling, spin)
                     - spinor(test_point - shift, coupling, spin)) / 2e-4
            applied = applied - 1j * dirac_alpha[k] @ slope
        expected = np.sqrt(1 - coupling**2) * value
        assert np.linalg.norm(applied - expected) < 1e-6


def radial_moment(power):
    def integrand(t):
        return t**power * np.exp(-2 * t)
    return (quad(integrand, 0, 1, epsabs=1e-12, epsrel=1e-12)[0]
            + quad(integrand, 1, 40, epsabs=1e-12, epsrel=1e-12)[0])


# Hyperfine levels from the vector potential of a muon moment with g = 2.
def dirac_splitting(a, mass_ratio):
    g = np.sqrt(1 - a * a)
    matrices = np.zeros((3, 2, 2), dtype=complex)
    norm = 0.0
    for n, w in zip(directions, weights):
        states = np.column_stack([spinor(n, a, s) for s in (0, 1)])
        norm += w * np.vdot(states[:, 0], states[:, 0]).real
        for k in range(3):
            i, j = (k + 1) % 3, (k + 2) % 3
            operator = n[i] * dirac_alpha[j] - n[j] * dirac_alpha[i]
            matrices[k] += w * states.conj().T @ operator @ states
    radial = a**2 * radial_moment(2 * g - 2) / radial_moment(2 * g)
    hamiltonian = sum(np.kron(matrices[k], pauli[k]) for k in range(3))
    hamiltonian = hamiltonian * a * mass_ratio * radial / (2 * norm)
    energies = np.linalg.eigvalsh(hamiltonian)
    scale = energies[-1] - energies[0]
    assert np.ptp(energies[1:]) < 1e-9 * scale
    return scale


for coupling in (alpha, 0.2, 0.5):
    g = np.sqrt(1 - coupling**2)
    formula = 8 / 3 * coupling**4 * x / (g * (2 * g - 1))
    assert abs(dirac_splitting(coupling, x) / formula - 1) < 1e-7
numerical_factor = dirac_splitting(alpha, x) / (8 / 3 * alpha**4 * x)
breit_coefficient = (numerical_factor - 1) / alpha**2
assert abs(breit_coefficient - 1.5) < 1e-3
next_coefficient = ((dirac_splitting(0.05, x) / (8 / 3 * 0.05**4 * x)
                     - 1 - 1.5 * 0.05**2) / 0.05**4)
# The next power of coupling squared shifts this estimate by under 0.02.
assert abs(next_coefficient - 17 / 8) < 0.02

breit_factor = 1 + 1.5 * alpha**2
final_MHz = with_both * breit_factor
without_muon_anomaly = fermi_MHz * (1 + a_e) * breit_factor
gap = final_MHz - target_MHz
binding_size = alpha**2 * fermi_MHz
recoil_size = alpha * x * np.log(1 / x) * fermi_MHz
assert abs(gap) < 2 * (binding_size + recoil_size)
assert abs(without_muon_anomaly - target_MHz) > abs(gap)

print(f"Fine-structure constant alpha: {alpha:.10f} (dimensionless)")
print(f"Mass ratio x = m_e/m_mu: {x:.9f} (dimensionless)")
print(f"Inverse mass ratio: {1/x:.5f} (dimensionless)")
print(f"Electron rest frequency m_e c^2/h: "
      f"{m_e*const.c**2/const.h/1e6:.8e} MHz")
print(f"Electron anomaly a_e: {a_e:.9f} (dimensionless)")
print(f"Muon anomaly a_mu: {a_mu:.9f} (dimensionless)")
print(f"Fermi frequency with m_r replaced by m_e: {heavy_MHz:.3f} MHz")
print(f"Reduced-mass factor (1+x)^-3: {mass_factor:.8f} (dimensionless)")
print(f"Change from reduced-mass cube: {fermi_MHz-heavy_MHz:.3f} MHz")
print(f"Fermi frequency nu_F: {fermi_MHz:.3f} MHz")
print(f"Change from muon anomaly: {with_muon-fermi_MHz:.3f} MHz")
print(f"After muon anomaly: {with_muon:.3f} MHz")
print(f"Change from electron anomaly: {with_both-with_muon:.3f} MHz")
print(f"After both anomalies: {with_both:.3f} MHz")
print(f"Contact Hamiltonian diagonalized: {contact_interval_MHz:.3f} MHz")
print(f"Breit factor 1+3 alpha^2/2: {breit_factor:.9f} (dimensionless)")
print(f"Dirac factor by quadrature: {numerical_factor:.9f} (dimensionless)")
print(f"Numerical alpha^2 coefficient: {breit_coefficient:.5f} (dimensionless)")
print(f"Change from Breit factor: {final_MHz-with_both:.3f} MHz")
print(f"Final interval: {final_MHz:.3f} MHz")
print(f"Final interval as energy: "
      f"{final_MHz*1e6*const.h/const.e*1e6:.5f} micro-eV")
print(f"Comparison value: {target_MHz:.1f} MHz")
print(f"Final minus comparison: {gap:.2f} MHz")
print(f"Relative gap: {gap/target_MHz*1e6:.0f} ppm")
print(f"Result without muon anomaly: {without_muon_anomaly:.3f} MHz")
print(f"That result minus comparison: "
      f"{without_muon_anomaly-target_MHz:.2f} MHz")
print(f"Size alpha^2 nu_F: {binding_size:.2f} MHz")
print(f"Size alpha x ln(1/x) nu_F: {recoil_size:.2f} MHz")
print(f"Cross term 3 alpha^2 a_e nu_F/2: "
      f"{1.5*alpha**2*a_e*fermi_MHz:.5f} MHz")
print("checks complete")
```

Printed output:

```
Fine-structure constant alpha: 0.0072973526 (dimensionless)
Mass ratio x = m_e/m_mu: 0.004836332 (dimensionless)
Inverse mass ratio: 206.76828 (dimensionless)
Electron rest frequency m_e c^2/h: 1.23558997e+14 MHz
Electron anomaly a_e: 0.001159652 (dimensionless)
Muon anomaly a_mu: 0.001165921 (dimensionless)
Fermi frequency with m_r replaced by m_e: 4518.773 MHz
Reduced-mass factor (1+x)^-3: 0.98563022 (dimensionless)
Change from reduced-mass cube: -64.934 MHz
Fermi frequency nu_F: 4453.839 MHz
Change from muon anomaly: 5.193 MHz
After muon anomaly: 4459.032 MHz
Change from electron anomaly: 5.171 MHz
After both anomalies: 4464.203 MHz
Contact Hamiltonian diagonalized: 4464.203 MHz
Breit factor 1+3 alpha^2/2: 1.000079877 (dimensionless)
Dirac factor by quadrature: 1.000079883 (dimensionless)
Numerical alpha^2 coefficient: 1.50011 (dimensionless)
Change from Breit factor: 0.357 MHz
Final interval: 4464.559 MHz
Final interval as energy: 18.46393 micro-eV
Comparison value: 4463.3 MHz
Final minus comparison: 1.26 MHz
Relative gap: 282 ppm
Result without muon anomaly: 4459.360 MHz
That result minus comparison: -3.94 MHz
Size alpha^2 nu_F: 0.24 MHz
Size alpha x ln(1/x) nu_F: 0.84 MHz
Cross term 3 alpha^2 a_e nu_F/2: 0.00041 MHz
checks complete
```
